# A thermionic barrier from zero-bias resistance at several temperatures: test program

```python
# Result under test: for thermionic emission over a barrier phi,
#   R0*T = k/(q*A*S) * exp(phi/(k*T)),   R0 = dV/dI at zero bias,
# so ln(R0*T) against 1/T has slope phi/k.
# T temperature (K), S area (cm2), A effective Richardson constant
# (A/cm2/K2), phi barrier (eV), V forward bias (V).
# Simulated data come from a momentum-space integral, not from this formula.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit
from scipy.stats import linregress

q, hbar, m_e = const.e, const.hbar, const.m_e
k_eV = const.k / q                       # eV/K, also k/q in V/K
PHI, RICH, AREA = 0.60, 110.0, 1e-3
R_SERIES, V_PROBE = 60.0, 2e-3
temps = np.arange(240.0, 341.0, 20.0)

# Mass that corresponds to the chosen Richardson constant
rich_free = 4*np.pi*q*m_e*const.k**2/const.h**3*1e-4
mass = RICH/rich_free*m_e

nodes, weights = np.polynomial.legendre.leggauss(60)
nodes, weights = 3.5*(nodes + 1), 3.5*weights
U, W = np.meshgrid(nodes, nodes, indexing="ij")
WEIGHT = np.outer(weights, weights)*U*W


def current_density(V, T, phi=PHI):
    """Net flux over the barrier top, A/cm2, with Fermi occupations."""
    kT = k_eV*T
    k_th = np.sqrt(2*mass*const.k*T)/hbar
    energy = phi/kT + U**2 + W**2
    diff = expit(V/kT - energy) - expit(-energy)
    pref = q*2/(2*np.pi)**3*2*np.pi*k_th**4*hbar/mass
    return pref*np.sum(WEIGHT*diff)*1e-4


def resistance_numeric(T, phi=PHI, bias_coeff=0.0, h=1e-5):
    """Central difference; the barrier may move with bias."""
    up = current_density(h, T, phi + bias_coeff*h)
    down = current_density(-h, T, phi - bias_coeff*h)
    return 2*h/(AREA*(up - down))


def resistance_formula(T, phi=PHI):
    return k_eV/(RICH*AREA*T)*np.exp(phi/(k_eV*T))


# --- tests of the current law and of the zero-bias resistance
for T in temps:
    law = RICH*T**2*np.exp(-PHI/(k_eV*T))*np.expm1(0.05/(k_eV*T))
    assert abs(current_density(0.05, T)/law - 1) < 1e-6
    exact = resistance_formula(T)
    assert abs(resistance_numeric(T)/exact - 1) < 1e-6
    assert abs(resistance_numeric(T, bias_coeff=0.05)/exact - 1) < 1e-6


def terminal_resistance(T):
    """Resistance between -V_PROBE and +V_PROBE, with series resistance."""
    currents = []
    for V in (V_PROBE, -V_PROBE):
        def mismatch(vj):
            return vj + R_SERIES*AREA*current_density(vj, T) - V
        vj = brentq(mismatch, -1.1*V_PROBE, 1.1*V_PROBE, xtol=1e-14)
        currents.append(AREA*current_density(vj, T))
    return 2*V_PROBE/(currents[0] - currents[1])


def barrier_two_points(T1, R1, T2, R2):
    return k_eV*np.log(R1*T1/(R2*T2))/(1/T1 - 1/T2)


R_read = np.array([float(f"{terminal_resistance(T):.3g}") for T in temps])
R_junction = R_read - R_SERIES
y = np.log(R_junction*temps)
fit = linregress(1/temps, y)
phi_fit = k_eV*fit.slope
phi_err = k_eV*fit.stderr
rich_fit = k_eV/(AREA*np.exp(fit.intercept))
phi_two = barrier_two_points(temps[0], R_junction[0],
                             temps[-1], R_junction[-1])
residual = np.max(np.abs(y - fit.intercept - fit.slope/temps))
assert abs(phi_fit - PHI) < 1e-3
assert abs(phi_two - PHI) < 1e-3
assert abs(rich_fit/RICH - 1) < 0.05

# --- what goes wrong without the series correction or the factor T
phi_raw = k_eV*linregress(1/temps, np.log(R_read*temps)).slope
hot_raw = barrier_two_points(temps[-2], R_read[-2], temps[-1], R_read[-1])
cold_raw = barrier_two_points(temps[0], R_read[0], temps[1], R_read[1])
hot_corr = barrier_two_points(temps[-2], R_junction[-2],
                              temps[-1], R_junction[-1])
assert hot_raw < cold_raw - 0.004
assert abs(hot_corr - PHI) < 0.004       # rounding of two readings
phi_noT = k_eV*linregress(1/temps, np.log(R_junction)).slope
assert k_eV*temps[0] < phi_noT - phi_fit < k_eV*temps[-1]

# --- barrier falling linearly with temperature, 0.60 eV at 290 K
ALPHA = 2e-4
phi_zero = PHI + ALPHA*290
R_drift = np.array([resistance_numeric(T, phi_zero - ALPHA*T)
                    for T in temps])
fit_drift = linregress(1/temps, np.log(R_drift*temps))
phi_drift = k_eV*fit_drift.slope
rich_factor = k_eV/(AREA*np.exp(fit_drift.intercept))/RICH
assert abs(phi_drift - phi_zero) < 1e-5
assert abs(rich_factor/np.exp(ALPHA/k_eV) - 1) < 1e-3


def shift_meV(multiplier):
    """Fitted-barrier shift when R0 is multiplied by the given factors."""
    return 1e3*k_eV*linregress(1/temps, np.log(multiplier)).slope


# --- parallel patches with Gaussian barrier spread
SIGMA = 0.02
gh_x, gh_w = np.polynomial.hermite.hermgauss(40)
patch = np.array([np.sqrt(np.pi)/np.sum(
    gh_w*np.exp(-np.sqrt(2)*SIGMA*gh_x/(k_eV*T))) for T in temps])
shift_patch = shift_meV(patch)
expected = -1e3*SIGMA**2*np.mean(1/(k_eV*temps))
assert abs(shift_patch - expected) < 0.5

# --- depletion layer of silicon, rough typical parameters
DOPING, EPS_R, M_TUNNEL = 1e15, 11.7, 0.26
eps = EPS_R*const.epsilon_0
N_m3 = DOPING*1e6
E00 = hbar/2*np.sqrt(N_m3/(M_TUNNEL*m_e*eps))      # eV


def density_of_states(T):
    return 2.8e19*(T/300)**1.5                      # cm^-3


def band_bending(T):
    return PHI - k_eV*T*np.log(density_of_states(T)/DOPING)


def wkb_exponent(depth, vbb):
    """Exponent for an energy `depth` (eV) below the barrier top."""
    e = 1 - depth/vbb
    s = np.sqrt(1 - e)
    return vbb/E00*(s - e*np.log((1 + s)/np.sqrt(e)))


def width(vbb):
    return np.sqrt(2*eps*vbb/(q*N_m3))              # m


vbb300, depth = band_bending(300.0), 0.05
w300 = width(vbb300)
turning = w300*(1 - np.sqrt(1 - depth/vbb300))
direct = quad(lambda x: 2/hbar*np.sqrt(2*M_TUNNEL*m_e*q*max(
    vbb300*(1 - x/w300)**2 - vbb300 + depth, 0.0)), 0, turning)[0]
assert abs(direct/wkb_exponent(depth, vbb300) - 1) < 1e-5


def tunnel_gain(T):
    kT, vbb = k_eV*T, band_bending(T)
    below = quad(lambda u: np.exp(u/kT - wkb_exponent(u, vbb)),
                 0, 0.999*vbb, points=[0.005, 0.02, 0.05], limit=200)[0]
    return 1 + below/kT


def field(T):
    return np.sqrt(2*q*N_m3*(band_bending(T) - k_eV*T)/eps)   # V/m


def image_lowering(T):
    return np.sqrt(q*field(T)/(4*np.pi*eps))        # eV


def diffusion_factor(T):
    """1 + (depletion-layer resistance)/(thermionic resistance)."""
    mobility = 1400*(T/300)**-2.4                   # cm2/V/s
    kT, vbb = k_eV*T, band_bending(T)
    w = width(vbb)*100                              # cm
    length = w*quad(lambda s: np.exp(vbb*((1 - s)**2 - 1)/kT), 0, 1)[0]
    layer = length/(q*mobility*density_of_states(T))
    return 1 + layer*RICH*T/k_eV


gain = np.array([tunnel_gain(T) for T in temps])
lowering = np.array([image_lowering(T) for T in temps])
diffusion = np.array([diffusion_factor(T) for T in temps])
R_true = resistance_formula(temps)
R_SHUNT = 1e9
shift_shunt = shift_meV(1/(1 + R_true/R_SHUNT))
shift_rs = shift_meV(1 + 0.2*R_SERIES/R_true)
T_wrong = temps + 1.0
phi_T = k_eV*linregress(1/T_wrong, np.log(R_junction*T_wrong)).slope
probe = 2*V_PROBE/(AREA*(current_density(V_PROBE, temps[0])
                         - current_density(-V_PROBE, temps[0])))
probe_error = 100*(probe/R_true[0] - 1)

print(f"Boltzmann constant k = {k_eV:.5e} eV/K")
print(f"barrier put in = {PHI:.3f} eV")
print(f"Richardson constant put in = {RICH:.0f} A/(cm2 K2)")
print(f"area = {AREA:.1e} cm2, series resistance = {R_SERIES:.0f} ohm")
print(f"probe voltage = +/-{1e3*V_PROBE:.0f} mV")
print("T (K) | 1000/T (1/K) | R read (ohm) | R0 (ohm) | ln(R0 T/(ohm K))")
for T, r, r0, yy in zip(temps, R_read, R_junction, y):
    print(f"{T:.0f} | {1000/T:.4f} | {r:.0f} | {r0:.0f} | {yy:.4f}")
print(f"two-point barrier (240 and 340 K) = {phi_two:.4f} eV")
print(f"fit slope = {fit.slope:.1f} K")
print(f"fit intercept = {fit.intercept:.4f} (R0 T in ohm K)")
print(f"fit barrier = {phi_fit:.4f} eV = {phi_fit*q:.4e} J")
print(f"standard error of barrier = {1e3*phi_err:.2f} meV")
print(f"largest residual of ln(R0 T) = {residual:.4f}")
print(f"Richardson constant from fit = {rich_fit:.1f} A/(cm2 K2)")
print(f"barrier, Rs not subtracted = {phi_raw:.4f} eV")
print(f"  same, 240-260 K pair = {cold_raw:.4f} eV")
print(f"  same, 320-340 K pair = {hot_raw:.4f} eV")
print(f"320-340 K pair, Rs subtracted = {hot_corr:.4f} eV")
print(f"barrier from ln R0 without T = {phi_noT:.4f} eV")
print(f"error of R0 from finite probe, 240 K = {probe_error:.2f} %")
print("Neglected effects, rough silicon parameters:")
print(f"barrier drift alpha = {1e3*ALPHA:.2f} meV/K")
print(f"  slope then gives {phi_drift:.4f} eV; at 290 K it is {PHI:.3f} eV")
print(f"  apparent Richardson constant times {rich_factor:.2f}")
print(f"patch spread {1e3*SIGMA:.0f} meV: shift = {shift_patch:.1f} meV")
print(f"doping = {DOPING:.1e} cm^-3, E00 = {1e3*E00:.3f} meV")
print(f"kT at 300 K = {1e3*k_eV*300:.2f} meV")
print(f"band bending at 300 K = {vbb300:.3f} eV")
print(f"interface field at 300 K = {field(300.0)/1e8:.4f} MV/cm")
print(f"image lowering at 300 K = {1e3*image_lowering(300.0):.1f} meV")
print(f"  shift from unlowered barrier = "
      f"{shift_meV(np.exp(-lowering/(k_eV*temps))):.1f} meV")
print(f"tunnelling, sharp top, no reflection: conductance factor at 300 K = {gain[3]:.3f}")
print(f"  shift = {shift_meV(1/gain):.1f} meV")
print(f"diffusion: resistance factor at 300 K = {diffusion[3]:.3f}")
print(f"  shift = {shift_meV(diffusion):.1f} meV")
print(f"shunt of {R_SHUNT:.0e} ohm: shift = {shift_shunt:.2f} meV")
print(f"Rs taken 20 % too low: shift = {shift_rs:.2f} meV")
print(f"thermometer 1 K high: shift = {1e3*(phi_T - phi_fit):.1f} meV")
print("OK")
```

Output:

```
Boltzmann constant k = 8.61733e-05 eV/K
barrier put in = 0.600 eV
Richardson constant put in = 110 A/(cm2 K2)
area = 1.0e-03 cm2, series resistance = 60 ohm
probe voltage = +/-2 mV
T (K) | 1000/T (1/K) | R read (ohm) | R0 (ohm) | ln(R0 T/(ohm K))
240 | 4.1667 | 13000000 | 12999940 | 21.8611
260 | 3.8462 | 1280000 | 1279940 | 19.6230
280 | 3.5714 | 176000 | 175940 | 17.7127
300 | 3.3333 | 31400 | 31340 | 16.0564
320 | 3.1250 | 6950 | 6890 | 14.6061
340 | 2.9412 | 1860 | 1800 | 13.3245
two-point barrier (240 and 340 K) = 0.6003 eV
fit slope = 6963.5 K
fit intercept = -7.1560 (R0 T in ohm K)
fit barrier = 0.6001 eV = 9.6141e-20 J
standard error of barrier = 0.20 meV
largest residual of ln(R0 T) = 0.0036
Richardson constant from fit = 110.5 A/(cm2 K2)
barrier, Rs not subtracted = 0.5983 eV
  same, 240-260 K pair = 0.6017 eV
  same, 320-340 K pair = 0.5895 eV
320-340 K pair, Rs subtracted = 0.6008 eV
barrier from ln R0 without T = 0.6245 eV
error of R0 from finite probe, 240 K = -0.16 %
Neglected effects, rough silicon parameters:
barrier drift alpha = 0.20 meV/K
  slope then gives 0.6580 eV; at 290 K it is 0.600 eV
  apparent Richardson constant times 10.18
patch spread 20 meV: shift = -16.5 meV
doping = 1.0e+15 cm^-3, E00 = 0.337 meV
kT at 300 K = 25.85 meV
band bending at 300 K = 0.335 eV
interface field at 300 K = 0.0098 MV/cm
image lowering at 300 K = 11.0 meV
  shift from unlowered barrier = -13.8 meV
tunnelling, sharp top, no reflection: conductance factor at 300 K = 1.172
  shift = -5.5 meV
diffusion: resistance factor at 300 K = 1.162
  shift = -10.4 meV
shunt of 1e+09 ohm: shift = -0.75 meV
Rs taken 20 % too low: shift = -0.36 meV
thermometer 1 K high: shift = 4.4 meV
OK
```
